# Truncation error of a circularly cut square-lattice dipole sum

**Problem.** Equal point dipoles $p$ stand perpendicular to a plane, one on each site of a square lattice of spacing $a$, in a uniform medium of relative permittivity $\varepsilon_r$. The field at one site due to all the others is computed by adding the sites within a circle of radius $R$ around it.

(a) Estimate the omitted part by an integral and bound the error of that estimate.

(b) How large must $R$ be for the cut sum to be accurate to one percent, and what changes if the integral is added to it?

(c) Evaluate the field and the radius for a dipole layer with parameters typical of a high-k gate stack, and find how nearby electrodes and a dielectric boundary alter the radius.

## Solution

### The sum and its integral tail

From here on, all lengths in the sums are in units of $a$. A dipole along $z$ has the potential $pz/(4\pi\varepsilon_0\varepsilon_r s^3)$ at distance $s$, so

$$E_z=-\frac{\partial\phi}{\partial z}=\frac{p}{4\pi\varepsilon_0\varepsilon_r}\left(\frac{3z^2}{s^5}-\frac1{s^3}\right).$$

In the plane $z=0$ only the second term is left, and it points against $p$. The magnitude of the total opposing field is therefore

$$E=\frac{p}{4\pi\varepsilon_0\varepsilon_r a^3}\,S,\qquad S=\sum_{\text{sites}\neq 0}\frac1{r^3}.$$

Let $T(R)$ be the part of $S$ from sites with $r>R$. There is one site per unit area, which suggests

$$T(R)\approx\int_R^\infty\frac{2\pi r\,dr}{r^3}=\frac{2\pi}{R}.$$

### How good is the integral?

Let $N(R)$ be the number of sites with $r\le R$, origin included, and centre a unit square on each. No point of a square is farther than $\sqrt2/2$ from its centre. The $N$ squares thus lie inside the disc of radius $R+\sqrt2/2$, and they cover the disc of radius $R-\sqrt2/2$. Comparing areas,

$$\pi\left(R-\tfrac{\sqrt2}{2}\right)^2\le N(R)\le\pi\left(R+\tfrac{\sqrt2}{2}\right)^2 .$$

Expanding the squares and writing $N=\pi R^2+\Delta$ gives $|\Delta(R)|\le\pi(\sqrt2R+\tfrac12)$.

To bring $N$ into $T$, write each term as $r_i^{-3}=3\int_{r_i}^\infty r^{-4}dr$. In the sum over sites with $r_i>R$, the integrand at $r$ is counted once for each site between $R$ and $r$, that is $N(r)-N(R)$ times:

$$T(R)=3\int_R^\infty\frac{N(r)-N(R)}{r^4}dr=3\int_R^\infty\frac{N(r)}{r^4}dr-\frac{N(R)}{R^3}.$$

The part $\pi r^2$ of $N$ gives $3\pi/R-\pi/R=2\pi/R$, the integral estimate. The rest is the error of the estimate,

$$\delta(R)=3\int_R^\infty\frac{\Delta(r)}{r^4}dr-\frac{\Delta(R)}{R^3}.$$

With the bound on $\Delta$, the integral is at most $\pi\left(\frac{3\sqrt2}{2R^2}+\frac1{2R^3}\right)$ and the last term at most $\pi\left(\frac{\sqrt2}{R^2}+\frac1{2R^3}\right)$. Adding them,

$$T(R)=\frac{2\pi}{R}+\delta(R),\qquad |\delta(R)|\le B(R)=\pi\left(\frac{5\sqrt2}{2R^2}+\frac1{R^3}\right).$$

The estimate falls as $1/R$ and the bound on its error as $1/R^2$, so the integral is reliable at large $R$.

### The radius for one percent

The same result supplies $S$. Adding all sites up to $R=2000$ numerically, and then $2\pi/2000$, gives $S=9.03362$ with an error of at most $2.8\times10^{-6}$. The relative truncation error is then

$$\frac{T}{S}\approx\frac{2\pi}{9.0336\,R}=\frac{0.6955}{R},$$

which equals 0.01 at $R=69.55$.

All terms of the sum are positive, so $T$ never increases with $R$ and passes the one percent level once. Solving $2\pi/R\mp B(R)=0.01\,S$ numerically places this crossing between 67.73 and 71.29. Explicit summation finds it at $R=69.53$, where the disc holds 15,201 sites.

At $R=70$ the cut sum is 8.94380. It is too small by $9.03362-8.94380=0.08982$, or 0.994% of $S$. The integral tail is $2\pi/70=0.08976$. Adding it leaves an error of about $-0.0007\%$, well inside the bound $B(70)/S=0.025\%$.

With the tail added, one percent accuracy needs far fewer sites. The bound guarantees it from $R=12$ on, since $B(12)/S\approx0.9\%$. Explicit sums at smaller radii show that the error stays within one percent from $R=3.28$, with 37 sites. This is not a shell radius. The 37th site is already inside at $R=\sqrt{10}=3.16$, but the tail $2\pi/R$ is still slightly too large there and must shrink a little more.

### A gate-stack layer

Take $a=0.5$ nm, $p=0.05\,e\,$nm and $\varepsilon_r=12$, roughly midway between the permittivities 3.9 of SiO$_2$ and 20 of HfO$_2$. With $e/(4\pi\varepsilon_0)=1.44$ V nm,

$$E=\frac{9.034\times1.44\times0.05}{12\times0.5^3}\ \frac{\text{V}}{\text{nm}}=0.434\ \frac{\text{V}}{\text{nm}}=4.34\ \text{MV/cm}.$$

A cut at $R=70$ misses 0.043 MV/cm of this. The one percent radius is $69.53\times0.5=34.8$ nm. The potential step across the layer is

$$\Delta V=\frac{p}{\varepsilon_0\varepsilon_ra^2}=\frac{4\pi\times1.44\times0.05}{12\times0.5^2}\ \text{V}=0.30\ \text{V}.$$

### One conducting plane or a dielectric boundary

The radius of 34.8 nm is much larger than the thickness of a gate oxide, so images matter. For a charge $q$ in medium 1, let the field in medium 1 be that of $q$ and a mirror charge $q'$, and the field in medium 2 that of a charge $q''$ at the place of $q$. Continuity of the potential requires $(q+q')/\varepsilon_1=q''/\varepsilon_2$. Continuity of the normal displacement requires $q-q'=q''$. Eliminating $q''$,

$$q'=-g\,q,\qquad g=\frac{\varepsilon_2-\varepsilon_1}{\varepsilon_2+\varepsilon_1}.$$

Reflection reverses a perpendicular dipole, and the minus sign reverses it again. The image dipole is thus $+gp$, at a distance $h$ equal to twice the distance from the boundary. A metal is the limit $\varepsilon_2\to\infty$, with $g=1$.

By the field formula above, with $z=h$, the image layer adds $-g(2h^2-r^2)/(r^2+h^2)^{5/2}$ per site to the opposing sum, including $r=0$. Its integral over a disc follows from

$$\frac{d}{dR}\frac{R^2}{(R^2+h^2)^{3/2}}=\frac{R(2h^2-R^2)}{(R^2+h^2)^{5/2}},$$

so that

$$\int_0^R\frac{2\pi r(2h^2-r^2)}{(r^2+h^2)^{5/2}}dr=\frac{2\pi R^2}{(R^2+h^2)^{3/2}}.$$

This vanishes as $R\to\infty$, so the part outside $R$ is minus the part inside. With the prefactor $-g$, the omitted opposing sum becomes

$$T_g(R)\approx\frac{2\pi}{R}+\frac{2\pi gR^2}{(R^2+h^2)^{3/2}}\;\longrightarrow\;\frac{2\pi(1+g)}{R}\qquad(R\gg h).$$

A metal plane doubles the tail. It hardly changes the full sum when $h$ is several spacings, because the laterally varying field of a periodic layer decays at least as fast as $e^{-2\pi h}$ and its average is zero.

### Two electrodes

Let the layer lie between two conductors at equal potential, $L$ apart. A uniform field $E_0$ along $p$ must cancel the step, $E_0L=\Delta V$ with $L$ here in nm. For $L=3$ nm this is 1.0 MV/cm. In units of $p/(4\pi\varepsilon_0\varepsilon_ra^3)$ it is $4\pi/L$ with $L=6$ spacings, and it reduces the opposing sum to

$$9.0336-\frac{4\pi}{6}=6.939,$$

a drop of 23%. The corrections are exponentially small in the distance to the electrodes.

The tail changes its form as well. A potential that vanishes on both conductors is a sum of modes $\sin(k_nz)$ with $k_n=n\pi/L$. Away from the source, Laplace's equation makes the lateral factor of each mode obey $\nabla_\perp^2f=k_n^2f$. The decaying solution is $K_0(k_nr)$, which falls as $e^{-k_nr}$ apart from a power of $r$. The slowest mode, $n=1$, therefore cuts off the tail over a distance $L/\pi$, unless the layer lies midway between the conductors. In that case the $n=1$ term of the field, derived below, vanishes at the layer, and the distance is $L/(2\pi)$.

To fix the amplitudes, use $\delta(z-z')=\frac2L\sum_n\sin k_nz\,\sin k_nz'$ and the fact that $(k^2-\nabla_\perp^2)K_0(kr)$ is $2\pi$ times a point source. A unit charge then has the potential $\frac4L\sum_n\sin k_nz\,\sin k_nz'\,K_0(k_nr)$, in units where it is $1/s$ in free space. Differentiating with respect to $z'$ for the dipole and $z$ for the field, a site at distance $r$ contributes

$$\frac4L\sum_{n\ge1}k_n^2\cos^2(k_nz_0)\,K_0(k_nr)$$

to the opposing sum, where $z_0$ is the height of the layer. This covers the other sites, $r>0$, with all their images. The central dipole's own images must be added. They all point along $p$ and lie on its axis at distances $d=2nL$ ($n\ne0$, on both sides) and $d=|2nL-2z_0|$ (all integers $n$). Each contributes $-2/d^3$, together $-0.039$ for $L=6$ and $z_0=2$ spacings. The full sum 6.939 includes this term.

### Table of cases

Each radius comes from explicit summation and refers to one percent of that case's own full sum. The spacing is held fixed. The metal plane is 2 nm from the layer; the two electrodes are 1 nm and 2 nm from it.

| Case | One percent radius, in $a$ |
|---|---:|
| Uniform medium, plain cut | 69.5 |
| Uniform medium, tail added | 3.3 |
| One metal plane | 138.8 |
| Dipoles in SiO$_2$, 0.25 nm from HfO$_2$ | 119.3 |
| Dipoles in HfO$_2$, 0.25 nm from SiO$_2$ | 22.2 |
| Two electrodes | 7.1 |

The two dielectric cases have $g=+0.674$ and $g=-0.674$, which strengthen and weaken the tail.

### Comparison with a real stack

The thicknesses and permittivities are rough values for an SiO$_2$/HfO$_2$ stack, and a step of a few tenths of a volt is a plausible size for its interface dipole. The assumption that matters most for the radius is the absence of electrodes: with a gate and a conducting channel, both treated as metals, 34.8 nm becomes 3.5 nm in the uniform medium. This needs a channel that screens at the oxide surface. A depleted channel moves the second conductor away, and with the gate alone the radius is 138.8 spacings, or 69 nm. If the two oxides, 1 nm of SiO$_2$ and 2 nm of HfO$_2$, keep their own permittivities and the dipoles lie 0.25 nm from the boundary between them, the radius is 5.0 nm on the SiO$_2$ side and 2.1 nm on the HfO$_2$ side. With the two thicknesses exchanged these become 3.5 and 3.2 nm.

The field also depends strongly on the permittivity. At fixed $p$ and without electrodes, it is 13.0 MV/cm for dipoles on the SiO$_2$ side and 2.7 MV/cm on the HfO$_2$ side. The steps are then 0.93 V, which is large for such an interface, and 0.18 V. Electrodes at equal potential, with 1 nm of SiO$_2$ and 2 nm of HfO$_2$ between them, lower the two fields to 6.3 and 2.4 MV/cm. All of these are local fields at a dipole site, not average fields across an oxide, so they cannot be compared directly with a breakdown field. Using bulk permittivities at distances of half a nanometre is itself doubtful.

Disorder matters too. If each site is filled independently with probability $c$, the mean sum is $cS$ and its variance is $c(1-c)\sum r^{-6}$. For 10% vacancies the root-mean-square scatter is 8% of the mean. It exceeds the one percent truncation error, but averaging over sites reduces the scatter and leaves the truncation error in place. Replacing each point dipole by two charges 0.1 nm apart changes $r^{-3}$ to $(r^2+l^2/4)^{-3/2}$, with $l=0.2$ spacings, and lowers the field at a dipole's midpoint by 0.8%. The field averaged along the dipole falls by 1.6%.

Finally, each dipole has the energy $+pE=22$ meV in the opposing field, against a thermal energy of 26 meV at 300 K. Reversing one dipole would lower the energy by $2pE=43$ meV, so the mutual field of the dipoles does not hold the assumed alignment. Something else, such as chemical bonding, has to do so.
